\section*{Sheet Susceptibility from Reflectance: Bias from Transitions Outside the Measured Range}

\section{The result}

The reflectance of a thin layer on a transparent substrate, fitted with causal and passive oscillators, does not by itself determine the layer's complex sheet susceptibility $\chi=\chi'+i\chi''$. Transitions above the measured range add an unknown real function to $\chi'$, and false absorption inside the range can compensate for its omission. Two additions cure this: an interval in which the layer is known to be transparent, and a positive representation of the outside transitions. In the synthetic example below they reduce the root-mean-square error of $\chi'$ from 1.33 to 0.005~nm for noise-free data.

\section{What one reflectance value fixes}

Light falls at normal incidence from vacuum on a layer much thinner than the wavelength, lying on a thick substrate of real index $n(\omega)$. Fields vary as $e^{-i\omega t}$. The polarization per area is $\varepsilon_0\chi E$, so $\chi$ is a length, and passivity means $\chi''\ge0$ for $\omega>0$. Let $k=\omega/c$, $x=k\chi'$, $y=k\chi''$.

The electric field is continuous, $1+r=t$. The magnetic field jumps by the sheet current $-i\omega\varepsilon_0\chi E$; in units of the incident field this reads
\begin{equation}
(1-r)-nt=-ik\chi\,t .
\end{equation}
Inserting $t=1+r$ and solving for $r$ gives
\begin{equation}
r=\frac{1-n+ik\chi}{1+n-ik\chi},\qquad t=\frac{2}{1+n-ik\chi}.
\end{equation}
Since $ik\chi=ix-y$, the reflectance with $p=n+y$ is
\begin{equation}
R=|r|^2=\frac{(p-1)^2+x^2}{(p+1)^2+x^2}.
\label{R}
\end{equation}
Multiplying out and collecting terms gives $(1-R)(p^2+x^2+1)=2p(1+R)$. With $g=(1+R)/(1-R)$ this is
\begin{equation}
p^2+x^2+1=2gp\quad\Longleftrightarrow\quad (p-g)^2+x^2=g^2-1=\frac{4R}{(1-R)^2}.
\label{circle}
\end{equation}
One measured $R$ thus leaves a circle of possible pairs $(x,p)$. The branch $p>g$ applies when $2p^2>2gp=p^2+x^2+1$, that is, when $p^2>1+x^2$. This holds for a weakly polarizable layer on a substrate with $n>1$, and throughout the example. On it
\begin{equation}
y=g-n+\sqrt{g^2-1-x^2}.
\label{inverse}
\end{equation}

The quantity fitted is the contrast $C=R/R_0-1$, where $R_0=(n-1)^2/(n+1)^2$ belongs to the bare substrate. Expanding numerator and denominator of (\ref{R}) to first order in $y$ and second order in $x$,
\begin{align}
C&\simeq 2y\left[\frac1{n-1}-\frac1{n+1}\right]+x^2\left[\frac1{(n-1)^2}-\frac1{(n+1)^2}\right]\nonumber\\
&=\frac{4y}{n^2-1}+\frac{4n\,x^2}{(n^2-1)^2}.
\label{contrast}
\end{align}
Absorption enters linearly and polarizability quadratically. An error $\delta\chi'$ is offset by $\delta\chi''\simeq-[2nx/(n^2-1)]\,\delta\chi'$, so where $x$ is small, a little false absorption hides a much larger error of $\chi'$.

\section{How the naive scheme fails}

Causality supplies a relation between the two unknowns:
\begin{equation}
\chi'(\omega)=\frac2\pi\,\mathrm P\!\!\int_{\rm window}\!\frac{\omega'\chi''(\omega')}{\omega'^2-\omega^2}\,d\omega'+b(\omega),
\label{KK}
\end{equation}
where $b$ is the same integral over all other frequencies. The naive scheme puts oscillators throughout the window and sets $b=0$.

To see the local consequence, differentiate (\ref{circle}) at fixed $R$: $2p\,dp+2x\,dx=2g\,dp$. Hence
\begin{equation}
\frac{dy}{dx}=-\frac{x}{p-g}=-\frac{2px}{p^2-x^2-1}\equiv-Q,
\label{bias}
\end{equation}
where the last form uses $2gp=p^2+x^2+1$. If $x>0$ and the model makes $\chi'$ too small, it must raise $\chi''$. If $x<0$, making $\chi'$ more negative lowers $\chi''$. Below a strong line $x$ is positive, and above it usually negative, so a missing positive $b$ adds absorption on the red side and removes it on the blue side. The line appears shifted to the red.

Can causality veto this compensation? Let $H$ denote the integral operator in (\ref{KK}), and change the assumed outside response by $\delta b$. To first order the reflectance is unchanged if
\begin{equation}
\delta\chi''=-Q\,(H\delta\chi''+\delta b)\quad\Longleftrightarrow\quad(1+QH)\,\delta\chi''=-Q\,\delta b .
\end{equation}
Extended as an odd function to negative frequencies, $\chi''$ is mapped by a Hilbert transform, which preserves the integrated square; restriction to the window can but reduce it. If $|Q|\le q<1$ in the window, as for the single layer below, where $|Q|\le0.5$ (it reaches 0.99 for two layers and 1.6 for three, where this argument no longer applies), the series for $(1+QH)^{-1}$ therefore converges and a compensating absorption exists for every small, square-integrable $\delta b$. Causality does not remove the ambiguity. Passivity does so in part, because the compensated $\chi''$ must remain nonnegative.

Passivity also limits $\chi'$ directly. From (\ref{circle}), $x^2=2gp-p^2-1$, which decreases with $p$ for $p>g$. If $g\le n$, as throughout the example, then $p\ge n$ implies
\begin{equation}
x^2\le 2gn-n^2-1=\frac{R(n+1)^2-(n-1)^2}{1-R},
\label{bound}
\end{equation}
with equality where $y=0$. A transparent interval therefore turns reflectance into a measurement of $|\chi'|$.

\section{The repaired scheme}

Suppose the layer is known to be transparent below some energy within the window, for instance from transmittance. With all relevant transitions above that interval, $\chi'$ is positive there, and (\ref{bound}), now an equality, gives its size. A causal response known on an interval has a unique analytic continuation. For perfect data the ambiguity is then gone; with noise, continuation is unstable, so the fit also uses the reflectance in the absorbing region and a positive basis.

Each line is represented by
\begin{equation}
L_j(\omega)=i\left[w\!\left(\frac{\omega-\omega_j}{\sqrt2\,s}\right)-w\!\left(\frac{\omega+\omega_j}{\sqrt2\,s}\right)\right],
\end{equation}
where $w$ is the Faddeeva function. It is analytic and decays in the upper half-plane, so the real and imaginary parts of $L_j$ are a Kramers--Kronig pair. On the real axis $\mathrm{Re}\,w(u)=e^{-u^2}$, so $L_j''$ is a Gaussian at $\omega_j$ minus its mirror image. It is positive for $\omega>0$, and its light tails leave a gap transparent. The width $s$ must not exceed that of the narrowest line to be resolved.

For outside transitions that begin at $\Omega$ above the window,
\begin{equation}
b(\omega)=\frac2\pi\int_\Omega^\infty\frac{\omega'\chi''(\omega')}{\omega'^2-\omega^2}\,d\omega'.
\end{equation}
Because $1\le(1-\omega^2/\omega'^2)^{-1}\le(1-\omega^2/\Omega^2)^{-1}$, it obeys
\begin{equation}
b(0)\le b(\omega)\le \frac{b(0)}{1-\omega^2/\Omega^2}.
\end{equation}
The integral is a positive mixture of functions $1/(1-\omega^2/\omega'^2)$. A few poles with nonnegative weights approximate it:
\begin{equation}
\chi(\omega)=\sum_j a_jL_j(\omega)+\sum_m\frac{B_m}{1-\omega^2/\Omega_m^2},\qquad a_j,B_m\ge0 .
\end{equation}
Transitions below the window have the same form, with $\Omega_m$ below the window and $B_m\ge0$; their contribution inside it is negative.

Collect all amplitudes in $a$ and all basis functions in $\Phi_j$. The fit minimizes
\begin{equation}
\sum_i\left[\frac{C_i-C(\omega_i;a)}{\sigma}\right]^2+\rho^2\sum_j a_j^2 ,
\end{equation}
where $\sigma$ is the contrast noise and the weak ridge $\rho$ suppresses undetermined combinations. Differentiating $r$,
\begin{equation}
\frac{dr}{d\chi}=\frac{ik(1+n-ik\chi)+ik(1-n+ik\chi)}{(1+n-ik\chi)^2}=\frac{2ik}{(1+n-ik\chi)^2},
\end{equation}
so the Jacobian is
\begin{equation}
J_{ij}=\frac{\partial C(\omega_i)}{\partial a_j}=\frac{2}{R_0}\,\mathrm{Re}\!\left[r^*\frac{dr}{d\chi}\Phi_j\right]_{\omega_i}.
\end{equation}
The algorithm is:
\begin{enumerate}
\item Set $x=0$ in (\ref{inverse}) and fit nonnegative line amplitudes to the resulting $\chi''$.
\item Linearize $C$ about the current $a$ and solve the nonnegative linear least-squares problem, ridge included.
\item Move towards its solution, halving the step until the objective does not rise. Repeat from step 2 until the amplitudes settle.
\item Repeat the fit without outside poles, keeping the gap closed to absorption. A large rise in misfit reveals outside transitions.
\end{enumerate}

\section{Three fits to one spectrum}

The synthetic layer has Gaussian lines at 6.10~eV (height 9~nm, standard deviation 0.08~eV) and 6.65~eV (3~nm, 0.20~eV). A triangular absorption band from 8 to 16~eV, peaking at 4~nm, lies outside the window of 4.0--7.4~eV. The substrate follows $n^2=1+1.04/[1-(\hbar\omega/15\,\mathrm{eV})^2]$. The basis has $s=0.06$~eV and poles at 9, 12 and 16~eV, so neither the lines nor the band belong to it. The poles do span the energies of the true band, which helps the recovery; a single pole at 20~eV would leave a much larger error. Model A has lines across the window and no poles. Model B removes line centres below 5.5~eV. Model C is B with the poles. Noise weight and ridge are the same in all three.

At 5~eV, $k=5/197.3=0.02534$~nm$^{-1}$ and $n=1.473$. The true $\chi'=2.036$~nm gives $x=0.0516$, and (\ref{contrast}) yields
\begin{equation}
C=\frac{4(1.473)}{(1.170)^2}(0.0516)^2=0.0115,
\end{equation}
as in the full calculation. Model A finds $\chi'=0.984$~nm. To keep $C$ unchanged it needs
\begin{equation}
\chi''=\frac{n\,k}{n^2-1}\left(2.036^2-0.984^2\right)\mathrm{nm}^2=0.101~\mathrm{nm},
\end{equation}
which is the absorption it reports in a transparent region. Averaged over 4.5--5.3~eV, the false absorption is 0.096~nm; (\ref{inverse}) with $b$ simply removed predicts 0.101~nm. Their agreement within 25\% was a test.

The exciton in A lies 6.6~meV too low. Near the centre of a Gaussian line of height $A$ and deviation $\varsigma$, $\chi'$ falls with slope $\sqrt{2/\pi}\,A/\varsigma=90$~nm/eV. At 6.1~eV, $k=0.0309$~nm$^{-1}$ and $p=1.78$, so $Q$ changes at the rate $-2pk(90)/(p^2-1)\simeq-4.6$~eV$^{-1}$. Model A misses $2.443-0.305=2.14$~nm of $\chi'$ there. By (\ref{bias}) this tilts $\chi''$ by $-4.6\times2.14=-9.8$~nm/eV. Division by the peak curvature $A/\varsigma^2=1.41\times10^3$~nm/eV$^2$ gives about $-7$~meV, close to the fit. The missing $\chi'$ exceeds $b$, which is 1.12~nm at 5~eV and 1.55~nm at 7~eV, largely because the red-shifted line itself lowers $\chi'$ by about $90\times0.0066=0.6$~nm at the old centre.

The rms contrast misfits without noise are $8.8\times10^{-4}$ for A, $5.3\times10^{-3}$ for B and $2.3\times10^{-5}$ for C. Against noise of $10^{-3}$, A conceals its error below 7~eV, where its misfit is under $10^{-4}$; almost all of its misfit lies above 7~eV, where it is $2.5\times10^{-3}$. B exposes the same omission far more plainly. The static value, an extrapolation, is 0.36~nm in A and 1.23~nm (23.2~bohr) in C; the true value is 1.22~nm (23.1~bohr).

A scan that imposes a fraction of the true $b$, with absorption free across the window, shows what reflectance can reject. At 60\% the misfit is $6\times10^{-5}$, far below the noise; at 140\% it is $4.7\times10^{-3}$. Too much outside response would require negative absorption in the gap, as (\ref{bound}) shows.

\section{Noise and the number of layers}

In eight spectra with contrast noise $10^{-3}$, the error of $\chi'$ at 5~eV is $-1.06$~nm in A with a scatter of 0.006~nm. The small scatter says nothing about the bias. For C the mean error is $-0.007$~nm and the scatter 0.012~nm. The size of this scatter follows from (\ref{contrast}): $\partial C/\partial\chi'=8nk^2\chi'/(n^2-1)^2=0.011$~nm$^{-1}$, so one point gives 0.09~nm and the 75 points below 5.5~eV together about 0.01~nm. At 7~eV, where the outside response is extrapolated from the gap, C has a mean error of $-0.08$~nm and a scatter of 0.09~nm. These eight fits start from the noise-free solution, and their mean is uncertain by 0.03~nm. Sixty spectra fitted from step 1 give $-0.13$~nm with a similar scatter, so noise leaves a real bias at 7~eV, nearly 20\% of $|\chi'|$ there.

The rms misfit divided by the noise is 1.23 for A, 5.4 for B and 0.87 for C. A is thus suspect if the noise is independently known. If the noise is estimated from the residuals themselves, their size gives no warning, but a correlation between neighbouring residuals can still reveal the systematic misfit. Transmittance offers a separate check. With $T=n|t|^2$,
\begin{equation}
1-R-T=\frac{(p+1)^2-(p-1)^2-4n}{(p+1)^2+x^2}=\frac{4y}{(p+1)^2+x^2},
\end{equation}
and therefore $y=n(1-R-T)/T$, without any Kramers--Kronig relation. At 5~eV, A predicts an absorptance of about 0.0017 where the true value is zero.

If integrated absorption is used to count layers that do not interact, A returns 1.07, 2.25 and 3.52 for one, two and three layers. The last value would not distinguish three from four. Where (\ref{contrast}) holds, false gap absorption grows as $x^2$, hence as the square of the layer number, and its relative effect grows linearly. The actual excesses of 7, 12 and 17\%, which also include gains and losses of absorption near the lines, rise slightly more slowly. Model C returns 1.00, 2.00 and 3.00.

\section{Limits in a real measurement}

The parameters are in the rough regime of monolayer hBN on CaF$_2$: a strong exciton near 6~eV, a transparent substrate with index near 1.5, and a static sheet susceptibility near 1.3~nm, as estimated from an in-plane electronic permittivity of about 5 and a thickness of 0.33~nm. The line shapes and the outside band are stylized. Real layers interact, so spectra of multilayers are not multiples of one spectrum, and the short-wavelength end at 168~nm requires an optical path free of oxygen.

The sheet approximation matters more than the small thickness suggests. For a transparent slab with $N^2=1+\chi/d$ and $\beta=kNd$, continuing the transmitted field back to the front face gives $E=\cos\beta-i(n/N)\sin\beta$ and $H=n\cos\beta-iN\sin\beta$. Since $r=(E-H)/(E+H)$ and $N^2d=d+\chi$, to second order
\begin{equation}
|E\mp H|^2=(1\mp n)^2[1-kd(x+kd)]+[x+kd(1\mp n)]^2 .
\end{equation}
Dividing each by $(1\mp n)^2$ and subtracting, the terms in $(kd)^2$ cancel and
\begin{equation}
C\simeq\frac{4n}{(n^2-1)^2}\left[x^2-(n^2-1)\,kd\,x\right].
\end{equation}
A sheet analysis thus reads $\sqrt{2.036^2-1.170(0.33)(2.036)}=1.83$~nm at 5~eV, an error of $-0.20$~nm, which is also what the refit with C gives. A uniform slab is itself a model of a monolayer, so this number measures an ambiguity in $\chi'$. It is a nearly constant offset of $-0.19$ to $-0.23$~nm across the window: 10\% of $\chi'$ at 5~eV and about 30\% of $|\chi'|$ at 7~eV. The integrated absorption changes by less than 0.1\%.

Other refits with C give these errors:
\begin{itemize}
\item A substrate index 0.01 higher than assumed changes $\chi'$ at 5~eV by $-0.04$~nm and the integrated absorption by $-2.4\%$. The latter follows from the factor $1/(n^2-1)$ in (\ref{contrast}).
\item A lifetime width of 0.02~eV changes them by $+0.05$~nm and $-0.9\%$. Its Lorentzian tails absorb in the supposed gap. By (\ref{contrast}), unrecognized absorption there imitates $\delta\chi'=(n^2-1)\chi''/(2nk\chi')$, or 0.08~nm for $\chi''=0.01$~nm; defect absorption would act likewise. Such a $\chi''$ is an absorptance of only $1.7\times10^{-4}$, so transparency must be established to about that level.
\item Unpolarized light incident at $10^\circ$, with an in-plane response, changes $\chi'$ by $-0.001$~nm. The opposite changes of the two polarizations nearly cancel in this average.
\item Incoherent reflection from the back face of a parallel substrate changes them by $-0.66$~nm and $-64\%$. It must be removed with a wedged or roughened back, or included in the model.
\end{itemize}
A phonon at 0.17~eV with a static strength of 0.65~nm contributes $-0.65(0.17/5)^2=-0.0008$~nm at 5~eV and can be ignored there.

With the back face suppressed, the thickness model limits $\chi'$ and the substrate index limits the integrated absorption, among the effects sized here. The scheme itself fails if no part of the window is transparent; transmittance, or a wider range, is then needed. It also loses accuracy if strong transitions lie just above the window and all poles lie well above them, because such poles cannot follow the rapid rise of $b$. An extra line of height 9~nm and deviation 0.08~eV at 7.7~eV gives a largest error of about 1~nm in $\chi'$ and an rms error of 0.14~nm, while the values at 5 and 7~eV stay within about 0.01~nm. The values of the main fits are in the numerical output below.

\section*{Values computed for the example and the checks}
\begin{verbatim}
window: 4.0 to 7.4 eV, 171 points
wavelengths: 310 to 168 nm
substrate index at window ends: 1.456, 1.541
line 1: height 9.0 nm, centre 6.10 eV, sigma 0.08 eV
line 2: height 3.0 nm, centre 6.65 eV, sigma 0.20 eV
outside band: start, peak, end (8.0, 11.0, 16.0) eV; height 4.0 nm
basis sigma 0.06 eV; known gap below 5.5 eV; poles [ 9. 12. 16.] eV
contrast noise 0.0010; ridge 0.03 per nm
outside Re chi at 0, 5, 7 eV: 0.891, 1.124, 1.545 nm
contrast at 5.0 and 6.1 eV: 0.01146, 0.9898
passivity bound on |Re chi| at 5 eV: 2.036 nm
chi at 5.0 eV, true / A / C: 2.036+0.000i / 0.984+0.101i / 2.036+0.000i nm
chi at 6.1 eV, true / A / C: 2.443+9.068i / 0.305+9.218i / 2.438+9.070i nm
chi at 7.0 eV, true / A / C: -0.708+0.649i / -2.247+0.470i / -0.716+0.648i nm
model A, no noise: rms Re chi error 1.3292 nm, rms contrast misfit 8.81e-04
model B, no noise: rms Re chi error 1.3125 nm, rms contrast misfit 5.31e-03
model C, no noise: rms Re chi error 0.0047 nm, rms contrast misfit 2.31e-05
false gap Im chi in A, fit / local law: 0.0964 / 0.1006 nm
exciton peak shift, A / C: -6.60 / 0.00 meV
static chi, model A: 0.362 nm = 6.83 bohr
static chi, model C: 1.226 nm = 23.16 bohr
static chi, true: 1.223 nm = 23.12 bohr
imposed outside fraction 0.0: rms contrast misfit 8.81e-04
imposed outside fraction 0.6: rms contrast misfit 5.83e-05
imposed outside fraction 1.0: rms contrast misfit 2.37e-05
imposed outside fraction 1.4: rms contrast misfit 4.71e-03
model A, 8 noisy spectra: Re chi bias at 5 eV -1.055 nm, scatter 0.006 nm
model A, noisy: bias at 7 eV -1.540 nm, scatter 0.005 nm, rms misfit/noise 1.23
model B, 8 noisy spectra: Re chi bias at 5 eV -1.064 nm, scatter 0.001 nm
model B, noisy: bias at 7 eV -1.525 nm, scatter 0.004 nm, rms misfit/noise 5.38
model C, 8 noisy spectra: Re chi bias at 5 eV -0.007 nm, scatter 0.012 nm
model C, noisy: bias at 7 eV -0.076 nm, scatter 0.087 nm, rms misfit/noise 0.87
1 layer(s), apparent number A / C: 1.066 / 1.000
2 layer(s), apparent number A / C: 2.247 / 2.000
3 layer(s), apparent number A / C: 3.521 / 3.000
slab thickness 0.33 nm: C error in Re chi at 5 eV -0.204 nm, area -0.06 %
substrate index higher by 0.01: C error in Re chi at 5 eV -0.044 nm, area -2.38 %
lifetime width 0.02 eV: C error in Re chi at 5 eV +0.054 nm, area -0.86 %
incidence at 10 degrees: C error in Re chi at 5 eV -0.001 nm, area -0.02 %
back-face reflection: C error in Re chi at 5 eV -0.664 nm, area -64.05 %
phonon part of Re chi at 5 eV (0.65 nm static, 0.17 eV): -0.00075 nm
\end{verbatim}
